# Series resistance from MOS admittance data

## Problem

A MOS capacitor on p-type 4H-SiC has a poor back contact. Its small-signal admittance is read at $f=$ 1 MHz, in accumulation and at one bias in depletion. The readings are made for this exercise and rounded.

| Bias | Conductance (µS) | Capacitance (pF) |
|---|---|---|
| accumulation | $G_a=$ 241.3 | $C_a=$ 106.1 |
| depletion | $G_m=$ 84.0 | $C_m=$ 57.0 |

Each conductance and each susceptance $\omega C$ has an independent standard uncertainty $u=$ 0.5 µS, rounding included. The frequency is taken as free of error.

Find the series resistance $R_s$, the oxide capacitance $C_{ox}$, and the depletion values $C$ and $G$ of the capacitor without $R_s$.

## Model

With time factor $e^{i\omega t}$ and $\omega=2\pi f$, a parallel pair has admittance $Y=G+i\omega C$. The premises are:

- The contact and the bulk act as one resistance $R_s$ in series with the capacitor, the same at both biases.
- In accumulation the capacitor is a lossless $C_{ox}$.

Four readings then fix four unknowns.

## Inversion

In accumulation, with $Y_a=G_a+i\omega C_a$,

$$\frac{1}{Y_a}=\frac{G_a-i\omega C_a}{G_a^2+\omega^2C_a^2}=R_s-\frac{i}{\omega C_{ox}}.$$

The real and imaginary parts give

$$R_s=\frac{G_a}{G_a^2+\omega^2C_a^2},\qquad C_{ox}=C_a\left[1+\left(\frac{G_a}{\omega C_a}\right)^2\right].$$

In depletion, with $Y_m=G_m+i\omega C_m$, subtracting $R_s$ from the impedance gives

$$Y=\frac{1}{1/Y_m-R_s}=\frac{Y_m}{1-R_sY_m}=\frac{|Y_m|^2}{Y_m^*-R_s|Y_m|^2}.$$

Let $a=G_m-(G_m^2+\omega^2C_m^2)R_s$. The last denominator is $a-i\omega C_m$, so

$$C=\frac{(G_m^2+\omega^2C_m^2)\,C_m}{a^2+\omega^2C_m^2},\qquad G=\frac{(G_m^2+\omega^2C_m^2)\,a}{a^2+\omega^2C_m^2}.$$

## How data errors carry through

To first order, $\delta(1/Y_a)=-\delta Y_a/Y_a^2$. The two parts of $\delta Y_a$ are independent with equal uncertainty $u$. Multiplying by a complex number $k$ rotates them and scales them by $|k|$, so each part of the product has uncertainty $|k|u$. Hence

$$u(R_s)=\frac{u}{|Y_a|^2},\qquad u(C_{ox})=\frac{(\omega C_{ox})^2}{|Y_a|^2}\frac{u}{\omega}=\frac{C_{ox}}{C_a}\,\frac{u}{\omega}.$$

Differentiating $1/Y=1/Y_m-R_s$ gives

$$\delta Y=Y^2\left(\frac{\delta Y_m}{Y_m^2}+\delta R_s\right).$$

Since $\delta R_s$ is real and independent of $\delta Y_m$, and $Y^2=G^2-\omega^2C^2+2iG\omega C$,

$$u(G)=u\sqrt{\frac{|Y|^4}{|Y_m|^4}+\frac{(G^2-\omega^2C^2)^2}{|Y_a|^4}},$$

$$u(C)=\frac{u}{\omega}\sqrt{\frac{|Y|^4}{|Y_m|^4}+\frac{4G^2\omega^2C^2}{|Y_a|^4}}.$$

## Answer

With standard uncertainties:

- $R_s=$ 480.1 ± 1.0 Ω
- $C_{ox}=$ 120.00 ± 0.09 pF
- $C=$ 59.97 ± 0.08 pF
- $G=$ 20.0 ± 0.5 µS

The corrected $G$ is less than half of $G_m$, while $C$ is larger than $C_m$. An error in $R_s$ shifts $G$ more than five times as much as it shifts $\omega C$, because here $|G^2-\omega^2C^2|$ exceeds $2G\omega C$ by more than that factor.